# One-Sided Thermal Wall Flux and the Monolayer Exposure of Radicals: verification in Python

```python
"""
Result under test: an isotropic gas strikes a wall with the one-sided flux
    flux = n * vbar / 4,   vbar = sqrt(8 k T / (pi m)) for a Maxwellian,
and the initial-rate monolayer exposure is
    fluence_1 = N_s / s0,  time_1 = N_s / (s0 * flux).
Symbols: n reservoir density, vbar mean speed, m radical mass, T temperature,
N_s adsorption sites per area, s0 sticking probability on an empty site,
gamma probability that an impact on an occupied site removes the adsorbed
radical as a molecule. SI units throughout.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad

# Chosen model parameters
mass_u = 16.0
pressure = 0.1
temperature = 400.0
site_density = 1.0e19
s0 = 0.25
gamma = 0.05

mass = mass_u * const.atomic_mass
kT = const.k * temperature
rng = np.random.default_rng(12345)

# Derived formulas
density = pressure / kT
mean_speed = np.sqrt(8 * kT / (np.pi * mass))
flux = density * mean_speed / 4
wall_density = density * (1 - s0 / 2)
fluence_1 = site_density / s0
time_1 = fluence_1 / flux
dose_1 = site_density * np.sqrt(2 * np.pi * mass * kT) / s0
langmuir_unit = 1e-6 * const.torr


def blocked_coverage(fluence, removal):
    """Coverage when only empty sites accept radicals."""
    total = s0 + removal
    return s0 / total * (1 - np.exp(-total * fluence / site_density))


# Maxwellian integrals taken directly from the velocity distribution
sigma = np.sqrt(kT / mass)
v_max = 12 * sigma


def integrate(function):
    return quad(function, 0, v_max, epsabs=0, epsrel=1e-10, limit=200)[0]


def normal_pdf(v):
    return np.exp(-v**2 / (2 * sigma**2)) / (np.sqrt(2 * np.pi) * sigma)


def speed_pdf(v):
    return 4 * np.pi * v**2 * normal_pdf(v) / (2 * np.pi * sigma**2)


speed_numeric = integrate(lambda v: v * speed_pdf(v))
flux_numeric = density * integrate(lambda v: v * normal_pdf(v))
assert abs(speed_numeric / mean_speed - 1) < 1e-8
assert abs(flux_numeric / flux - 1) < 1e-8
assert abs(pressure / np.sqrt(2 * np.pi * mass * kT) / flux_numeric - 1) < 1e-8
assert abs(pressure * site_density / (s0 * flux_numeric) / dose_1 - 1) < 1e-8

# Density at a clean wall: incoming half plus radicals re-emitted diffusely
# at the gas temperature.
# Emitted normal speeds are flux weighted; each contributes flux / speed.
incoming = density * integrate(normal_pdf)
mean_inverse_speed = integrate(
    lambda v: np.exp(-v**2 / (2 * sigma**2)) / sigma**2)
wall_numeric = incoming + (1 - s0) * flux_numeric * mean_inverse_speed
assert abs(wall_numeric / wall_density - 1) < 1e-8

# Count wall crossings in a non-Maxwellian isotropic gas with two speeds.
# Unit time step; the box is as deep as the fastest particle can travel.
particles = 1_000_000
speeds = rng.choice([1.0, 3.0], size=particles)
cosines = rng.uniform(-1, 1, size=particles)
depth = 3.0
distances = rng.uniform(0, depth, size=particles)
hits = np.count_nonzero(speeds * cosines > distances)
count_flux = hits                      # per unit area and unit time
count_density = particles / depth      # per unit volume
flux_factor = count_flux / (count_density * speeds.mean())
approaching = cosines > 0
normal_ratio = (speeds * cosines)[approaching].mean() / speeds.mean()
# Statistical errors are about 0.2 percent or less
assert abs(flux_factor / 0.25 - 1) < 0.012
assert abs(approaching.mean() - 0.5) < 0.004
assert abs(normal_ratio - 0.5) < 0.005


def lattice_run(fluence, removal, sites=100_000):
    """Random impacts on sites; return coverage and late loss probability."""
    impacts = int(round(fluence / site_density * sites))
    targets = rng.integers(sites, size=impacts).tolist()
    draws = rng.random(impacts).tolist()
    occupied = bytearray(sites)
    late_start = 3 * impacts // 4
    late_lost = 0
    for i, (site, draw) in enumerate(zip(targets, draws)):
        if occupied[site]:
            if draw < removal:
                occupied[site] = 0
                late_lost += i >= late_start
        elif draw < s0:
            occupied[site] = 1
            late_lost += i >= late_start
    return sum(occupied) / sites, late_lost / (impacts - late_start)


def precursor_fill(sites=50_000):
    """Impacts per site to fill a lattice when accepted radicals can hop.

    Hops go to random sites, take no time and lose no radicals.
    """
    occupied = bytearray(sites)
    filled = impacts = 0
    while filled < sites:
        impacts += 1
        if rng.random() < s0:
            site = int(rng.random() * sites)
            while occupied[site]:
                site = int(rng.random() * sites)
            occupied[site] = 1
            filled += 1
    return impacts / sites


fluence_95 = -fluence_1 * np.log(1 - 0.95)
theta_block = blocked_coverage(fluence_1, 0.0)
theta_recomb = blocked_coverage(fluence_1, gamma)
theta_sat = s0 / (s0 + gamma)
loss_sat = 2 * s0 * gamma / (s0 + gamma)

fill_sim = precursor_fill()
block_sim, _ = lattice_run(fluence_1, 0.0)
block95_sim, _ = lattice_run(fluence_95, 0.0)
recomb_sim, _ = lattice_run(fluence_1, gamma)
sat_sim, loss_sim = lattice_run(6 * fluence_1, gamma)

# Tolerances are at least five standard deviations of the random counts
assert abs(fill_sim * site_density / fluence_1 - 1) < 0.02
assert abs(block_sim - theta_block) < 0.008
assert abs(block95_sim - 0.95) < 0.005
assert abs(recomb_sim - theta_recomb) < 0.008
assert abs(sat_sim - theta_sat) < 0.008
assert abs(loss_sim / loss_sat - 1) < 0.03

print(f"Radical mass: {mass_u:.1f} u")
print(f"Radical mass in SI: {mass:.4e} kg")
print(f"Partial pressure: {pressure:.2f} Pa")
print(f"Temperature: {temperature:.0f} K")
print(f"Thermal energy kT: {kT:.4e} J")
print(f"Site density: {site_density:.2e} m^-2")
print(f"Initial sticking probability: {s0:.2f} (no unit)")
print(f"Removal probability gamma: {gamma:.2f} (no unit)")
print(f"Reservoir density: {density:.4e} m^-3")
print(f"Mean speed, formula: {mean_speed:.2f} m/s")
print(f"Mean speed, integral: {speed_numeric:.2f} m/s")
print(f"Wall flux, formula: {flux:.4e} m^-2 s^-1")
print(f"Wall flux, integral: {flux_numeric:.4e} m^-2 s^-1")
print(f"Two-speed gas, flux/(n vbar): {flux_factor:.4f} (no unit)")
print(f"Clean-wall density, formula: {wall_density:.4e} m^-3")
print(f"Clean-wall density, integral: {wall_numeric:.4e} m^-3")
print(f"Impacts per site per second: {flux / site_density:.2f} s^-1")
print(f"Monolayer fluence N_s/s0: {fluence_1:.3e} m^-2")
print(f"Impacts per site at this fluence: {1 / s0:.2f} (no unit)")
print(f"Impacts per site to fill, hopping lattice: {fill_sim:.3f} (no unit)")
print(f"Monolayer time t1: {1e3 * time_1:.3f} ms")
print(f"Monolayer dose p*t1: {dose_1:.4e} Pa s")
print(f"Monolayer dose converted: {dose_1 / langmuir_unit:.3f} langmuir")
print(f"Coverage at t1, site blocking: {theta_block:.4f} (no unit)")
print(f"Same, lattice: {block_sim:.4f} (no unit)")
print(f"Time to 0.95 coverage, blocking: {1e3 * fluence_95 / flux:.2f} ms")
print(f"Ratio of that time to t1: {fluence_95 / fluence_1:.3f} (no unit)")
print(f"Coverage at that time, lattice: {block95_sim:.4f} (no unit)")
print(f"Coverage at t1, recombination: {theta_recomb:.4f} (no unit)")
print(f"Same, lattice: {recomb_sim:.4f} (no unit)")
print(f"Saturated coverage, recombination: {theta_sat:.4f} (no unit)")
print(f"Coverage at 6 t1, lattice: {sat_sim:.4f} (no unit)")
print(f"Saturated loss probability: {loss_sat:.4f} (no unit)")
print(f"Late loss probability, lattice: {loss_sim:.4f} (no unit)")
print("OK")
```

Output:

```
Radical mass: 16.0 u
Radical mass in SI: 2.6569e-26 kg
Partial pressure: 0.10 Pa
Temperature: 400 K
Thermal energy kT: 5.5226e-21 J
Site density: 1.00e+19 m^-2
Initial sticking probability: 0.25 (no unit)
Removal probability gamma: 0.05 (no unit)
Reservoir density: 1.8107e+19 m^-3
Mean speed, formula: 727.54 m/s
Mean speed, integral: 727.54 m/s
Wall flux, formula: 3.2935e+21 m^-2 s^-1
Wall flux, integral: 3.2935e+21 m^-2 s^-1
Two-speed gas, flux/(n vbar): 0.2500 (no unit)
Clean-wall density, formula: 1.5844e+19 m^-3
Clean-wall density, integral: 1.5844e+19 m^-3
Impacts per site per second: 329.35 s^-1
Monolayer fluence N_s/s0: 4.000e+19 m^-2
Impacts per site at this fluence: 4.00 (no unit)
Impacts per site to fill, hopping lattice: 4.010 (no unit)
Monolayer time t1: 12.145 ms
Monolayer dose p*t1: 1.2145e-03 Pa s
Monolayer dose converted: 9.110 langmuir
Coverage at t1, site blocking: 0.6321 (no unit)
Same, lattice: 0.6346 (no unit)
Time to 0.95 coverage, blocking: 36.38 ms
Ratio of that time to t1: 2.996 (no unit)
Coverage at that time, lattice: 0.9493 (no unit)
Coverage at t1, recombination: 0.5823 (no unit)
Same, lattice: 0.5809 (no unit)
Saturated coverage, recombination: 0.8333 (no unit)
Coverage at 6 t1, lattice: 0.8319 (no unit)
Saturated loss probability: 0.0833 (no unit)
Late loss probability, lattice: 0.0838 (no unit)
OK
```
